\section*{Why adventitious carbon has no fixed C 1s binding energy}

\section*{Question}

I calibrate my photoemission spectra by shifting the C 1s line of adventitious carbon, the thin hydrocarbon film that collects on surfaces exposed to air, to 284.8 eV. A colleague says that this is wrong: the carbon aligns to the vacuum level, so its binding energy plus the sample work function stays near 289.6 eV.

I have three difficulties with this. The sample work function cancels from the spectrometer equation, so how can it affect the carbon line? Which vacuum level is meant, that of the clean substrate or that of the surface with carbon on it? And if the sum comes out at 289.6 eV, does that show that my sample is not charging?

\section*{Answer}

Your colleague is right that the carbon line has no fixed binding energy relative to the Fermi level, but the proposed rule needs conditions. The relevant vacuum level is the one just outside the carbon-covered surface. The sum is nearly constant if the carbon has similar chemistry and screening on each sample, and if no potential step that varies between samples lies outside it. A constant sum does not rule out charging.

\subsection*{Where the work function goes}

I take binding energies as positive and measure electron energies from the sample Fermi level, $E_F=0$. The algebra is in atomic units. Let $B_F$ be the C 1s binding energy relative to the Fermi level, and $\phi$ the work function of the surface as it is measured, carbon included. ``Just outside'' means far from the surface on the atomic scale but close compared with the size of the sample. An electron at rest there has energy $\phi$.

A photon of energy $h\nu$ releases a core electron, which has kinetic energy $K_S$ just outside the sample. Energy conservation gives
\begin{equation}
h\nu=B_F+\phi+K_S .
\end{equation}
The binding energy relative to this local vacuum level is $B_V=h\nu-K_S$, so
\begin{equation}
B_V=B_F+\phi .
\label{eq:definition}
\end{equation}
This equation is a definition and holds for every core level of every sample. It says nothing yet about carbon.

Now connect the sample electrically to the analyser, so that their Fermi levels coincide. Let the analyser have work function $\phi_A$. The electron's total energy is conserved as it crosses the contact potential between them:
\begin{equation}
K_S+\phi=K_A+\phi_A .
\end{equation}
Inserting $K_S=h\nu-B_F-\phi$ gives
\begin{equation}
K_A=(h\nu-B_F-\phi)+\phi-\phi_A=h\nu-B_F-\phi_A .
\label{eq:kinetic}
\end{equation}
The sample work function has cancelled. The spectrometer therefore reads $B_F$ without knowledge of $\phi$. The cancellation does not say that $B_F$ is the same on two samples. If the property common to both is $B_V$, equation \eqref{eq:definition} requires $B_F=B_V-\phi$ to differ between them.

\subsection*{What could make $B_V$ common}

Let $U(z)$ be the electrostatic potential energy of an electron, averaged parallel to the surface, with $z$ increasing outward. The carbon sits at $z_C$. The internal charge of the neutral carbon molecules, apart from any net dipole they carry, is left out of $U$: its planar average would dip several eV below the vacuum level inside the film, and its effect on the core level belongs to the quantity $L$ defined below. Suppose that $U$, so defined, varies little across one molecule.

Compare a molecule at $U(z_C)$ with the same molecule at zero potential energy. If it has $n$ electrons and total nuclear charge $Z$, the potential changes its energy by $(n-Z)U(z_C)$. After one electron has been removed, the change is $(n-1-Z)U(z_C)$. The ionization energy therefore changes by
\begin{equation}
(n-1-Z)U(z_C)-(n-Z)U(z_C)=-U(z_C).
\end{equation}
Call $L$ the energy needed to take the core electron to $E_F=0$ when $U(z_C)=0$. It contains the chemistry of the molecule and the screening of the core hole. Then
\begin{equation}
B_F=L-U(z_C).
\label{eq:local}
\end{equation}
Outside the surface $U$ reaches the value $U_{\rm vac}=\phi$. Adding $\phi$ to equation \eqref{eq:local} gives
\begin{equation}
B_V=B_F+\phi=L+\left[U_{\rm vac}-U(z_C)\right].
\label{eq:sum}
\end{equation}
This is the physical content of the rule. The sum is common to a set of samples if $L$ is common and the potential step between the carbon and the vacuum is common. How closely a given film meets these two conditions has to be found by measurement. The value 289.6 eV is an empirical input here; the argument explains why such a number can be shared, not why it has that size.

\subsection*{Which vacuum level}

A layer of dipoles separates the two vacuum levels in your question. Let a neutral sheet contain $N$ dipoles per unit area, each with outward component $p$. For an electron, $U$ is minus the electrostatic potential, so Poisson's equation reads
\begin{equation}
U''(z)=4\pi\rho(z),
\end{equation}
where $\rho$ is the charge density averaged over the plane. Take points $a$ and $b$ on either side of the sheet. The sheet is neutral and there is no external field, so $U'(a)=U'(b)=0$. Integration by parts gives
\begin{align}
U(b)-U(a)&=\int_a^b U'(z)\,dz\\
&=\left[zU'(z)\right]_a^b-\int_a^b zU''(z)\,dz\\
&=-4\pi\int_a^b z\rho(z)\,dz=-4\pi Np .
\label{eq:dipole}
\end{align}
An outward dipole has its positive end towards the vacuum and lowers the energy of an electron outside.

Suppose first that the sheet lies between substrate and carbon. It changes both $U(z_C)$ and $U_{\rm vac}$ by $-4\pi Np$. The work function changes by $-4\pi Np$, while equation \eqref{eq:local} changes $B_F$ by $+4\pi Np$. Their sum does not change.

If $\phi_0$ is the work function of the clean substrate, then $\phi=\phi_0-4\pi Np$, and
\begin{equation}
B_F+\phi_0=B_V+4\pi Np .
\label{eq:clean}
\end{equation}
The clean-surface value thus gives a sum that depends on the interface dipole. Conversely, a constant $B_F+\phi$ does not show that the carbon is aligned with the vacuum level of the clean substrate. With a common $B_V$, the sum $B_F+\phi_0$ is constant only if $Np$ is the same at every interface, and it equals $B_V$ only if $Np=0$.

Now put the sheet outside the carbon. It leaves $U(z_C)$ and $B_F$ alone but changes $U_{\rm vac}$, so $\phi$ and the sum both change by $-4\pi Np$. Oriented polar molecules on top of the carbon would add such a step, although they would also help to screen the core hole and so change $L$ somewhat.

\subsection*{Four substrates and one exception}

Take model surfaces with $L=289.6$ eV and no step outside the carbon. Each interface has $N=0.05$ \AA$^{-2}$. In these units the squared electron charge is 14.4 eV\,\AA, so a dipole of $p=0.05\ e$\,\AA{} gives
\begin{equation}
-4\pi(14.4)(0.05)(0.05)\ \text{eV}=-0.45\ \text{eV}.
\end{equation}
The results, with energies in eV and $p$ in $e$\,\AA, are:

\begin{center}
\begin{tabular}{ccccc}
$\phi_0$ & $p$ & $\phi$ & $B_F$ & $B_F+\phi_0$\\
\hline
4.00 & 0.00 & 4.00 & 285.60 & 289.60\\
4.50 & 0.05 & 4.05 & 285.55 & 290.05\\
5.00 & $-0.05$ & 5.45 & 284.15 & 289.15\\
5.50 & 0.05 & 5.05 & 284.55 & 290.05
\end{tabular}
\end{center}

In the second row, for example, $\phi=4.50-0.45=4.05$ eV and $B_F=289.60-4.05=285.55$ eV. In every row $B_F+\phi=289.60$ eV. This constancy follows from the common $L$ and the absent outer step; the table shows the consequences of those assumptions and is not evidence that a real film obeys them.

The last two rows show why the covered surface matters. The substrate with $\phi_0=5.50$ eV has the larger clean work function, but its carbon has the larger binding energy as well. The opposite interface dipoles have reversed the order of the covered work functions.

For the exception, return to $\phi_0=4.50$ eV and move the same outward dipole from below the carbon to above it. The work function is again 4.05 eV, but $B_F$ is now 285.10 eV instead of 285.55 eV, and the sum is 289.15 eV. Two surfaces with equal work functions can thus have different carbon lines.

\subsection*{What a fixed 284.8 eV would require}

Setting $B_F=284.8$ eV in equation \eqref{eq:sum}, with the same $L$, gives
\begin{equation}
U_{\rm vac}-U(z_C)=\phi-(289.6-284.8)\ \text{eV}=\phi-4.8\ \text{eV}.
\end{equation}
The step outside the carbon would have to follow the work function of each sample. It would be $-0.80$ eV at $\phi=4.0$ eV and $+0.70$ eV at $\phi=5.5$ eV. At the density used above, these steps need outward dipoles of 0.088 and $-0.077\ e$\,\AA{} per molecule. Such dipoles are not impossible, but the model above contains no mechanism that makes them adjust to the substrate in this way; one would have to be supplied. A variation of $L$ that tracked $\phi$ could also do it, and would need its own cause.

A fixed value also works in a simpler case, without any such compensation. If the covered surfaces all have the same $\phi$, for instance because charge transfer at the interface pins the levels, then a common $B_V$ implies a common $B_F=B_V-\phi$. That common value equals 284.8 eV only if the shared work function is 4.8 eV. On such samples both quantities are constant, so constancy alone does not favour either rule. The position of the line still can: with a shared work function of 4.0 eV, the vacuum-level rule puts carbon at 285.6 eV on a grounded sample, not at 284.8 eV. To see which quantity stays constant, you need a range of covered work functions.

\subsection*{Why the sum is only nearly constant}

The removed electron leaves a positive hole, which a conducting substrate screens. Model the substrate as a perfect conductor with a flat surface at distance $d$ from the hole. For a charge $q$ at that distance, the field outside the conductor is that of $q$ and an image charge $-q$ at distance $d$ behind the surface, because this pair makes the surface potential zero. The image is $2d$ from the hole and produces the potential $-q/(2d)$ there. Building up the hole from zero to unit charge costs
\begin{equation}
\int_0^1\left(-\frac{q}{2d}\right)dq=-\frac{1}{4d}.
\end{equation}
The factor $1/4$, rather than $1/2$, arises because the induced charge grows together with the hole. The energy of the final state falls by $1/(4d)$, and so do $L$ and $B_V$.

At $d=3.0$, 4.0 and 5.0 \AA{} the lowering is 1.20, 0.90 and 0.72 eV. Moving the carbon from 3.0 to 4.0 \AA{} therefore raises $B_V$ by 0.30 eV in this model, with no change in chemistry. This is a classical estimate: it leaves out the atomic structure of the metal surface and screening by neighbouring molecules, which usually makes this change smaller. A substrate with optical dielectric constant $\varepsilon$ gives an image charge reduced by the factor $(\varepsilon-1)/(\varepsilon+1)$; for $\varepsilon=2.1$ the lowering at 3.0 \AA{} is 0.43 eV instead of 1.20 eV. In this classical picture, thin films of different thickness, or on substrates that screen differently, can therefore have values of $B_V$ that differ by several tenths of an eV; how large the spread is for real films has to be measured.

The planar average is a further simplification. With $N=0.05$ \AA$^{-2}$ the dipoles are about 4.5 \AA{} apart, so a carbon atom close to them feels a potential that depends on its lateral position. Equation \eqref{eq:dipole} gives the shift averaged over all lateral positions, not the shift at a particular site or the resulting spread of the line. A surface with patches of different work function also needs more than one $\phi$.

\subsection*{The error made by fixing the carbon line}

Let another core level of the sample have true binding energy $B$ relative to the Fermi level. Shifting the spectrum so that carbon lies at 284.8 eV gives
\begin{equation}
B_{\rm fixed}=B-(B_F-284.8\ \text{eV}).
\end{equation}
With $B_F=289.6\ \text{eV}-\phi$, the error relative to the true value is
\begin{equation}
B_{\rm fixed}-B=\phi-4.8\ \text{eV}.
\label{eq:error}
\end{equation}
It vanishes at $\phi=4.8$ eV. Below that work function the reported binding energies are too small, and above it they are too large.

Take two samples with $\phi=4.0$ and 5.5 eV, each with a line at $B=400.0$ eV. Their carbon lines lie at 285.6 and 284.1 eV. Fixing carbon at 284.8 eV moves the sample lines to
\begin{align}
400.0-(285.6-284.8)&=399.2\ \text{eV},\\
400.0-(284.1-284.8)&=400.7\ \text{eV}.
\end{align}
The two lines now differ by 1.5 eV although their true binding energies are equal. That difference is the difference in work function, and it could be mistaken for a chemical shift.

\subsection*{Why the sum can miss charging}

Let photoemission leave the sample positively charged, so that the energy of an electron at its surface is lowered by $\Delta>0$. Assume that the carbon and the sample beneath it share this shift. All sample levels, including the local vacuum level, then move down by $\Delta$ relative to the analyser. Equation \eqref{eq:kinetic} becomes
\begin{equation}
K_A=h\nu-B_F-\Delta-\phi_A ,
\end{equation}
and the apparent carbon binding energy is $C_{\rm app}=B_F+\Delta$.

The work function can be obtained from the low-energy cutoff of the secondary electrons. The slowest of these leave with no kinetic energy just outside the sample. A negative bias on the sample raises their energy by a known amount $b$ so that they reach the analyser, where
\begin{equation}
K_{\rm cut}=\phi-\Delta+b-\phi_A .
\end{equation}
If the energy scale is calibrated on a grounded metal, the work function deduced is
\begin{equation}
\phi_{\rm app}=K_{\rm cut}+\phi_A-b=\phi-\Delta .
\end{equation}
The charging energy drops out of the sum:
\begin{equation}
C_{\rm app}+\phi_{\rm app}=(B_F+\Delta)+(\phi-\Delta)=B_V .
\end{equation}
For $\phi=4.0$ eV and $\Delta=2.0$ eV, carbon appears at 287.6 eV and the cutoff gives 2.0 eV. The sum is still 289.6 eV. This holds for a uniform shift that is the same in both measurements, and only if the slowest electrons meet no barrier on their way out. A charged sample that is small compared with its distance from the analyser entrance, mounted on an uncharged holder, can have a potential saddle in front of it unless the bias is large enough; the saddle then sets the cutoff, $\phi_{\rm app}$ exceeds $\phi-\Delta$, and the sum rises above $B_V$. Charging that is uneven across the sample, or that changes between the measurements, can alter the sum.

\subsection*{How to reference the spectrum}

If the sample conducts and shares its Fermi level with the analyser, equation \eqref{eq:kinetic} gives binding energies directly, and no carbon correction is needed. If it charges, the apparent sample line is $B_{\rm app}=B+\Delta$. The carbon line supplies $\Delta=C_{\rm app}-(B_V-\phi)$, so
\begin{equation}
B=B_{\rm app}-\left[C_{\rm app}-(B_V-\phi)\right].
\label{eq:recipe}
\end{equation}
The $\phi$ in this equation must be the true work function of the same covered surface, measured without charging. In the example, $B_{\rm app}=402.0$ eV and
\begin{equation}
B=402.0-\left[287.6-(289.6-4.0)\right]=400.0\ \text{eV}.
\end{equation}
With the charged cutoff value of 2.0 eV in place of 4.0 eV, the bracket is $287.6-287.6=0$. The result stays at 402.0 eV, and none of the charging has been removed.

An error in the adopted $B_V$ passes unchanged into $B$, and an error in $\phi$ passes with the opposite sign. A change in $B_V$ caused by screening, such as the one estimated above, would therefore matter in full.

If no reliable $\phi$ is available, you can still refer the line to the local vacuum level. Adding $\phi$ to both sides of equation \eqref{eq:recipe} gives
\begin{equation}
B+\phi=B_{\rm app}-C_{\rm app}+B_V .
\end{equation}
Both $\phi$ and $\Delta$ have disappeared from the right-hand side. For the example this is $402.0-287.6+289.6=404.0$ eV, which equals $400.0+4.0$ eV. The result still relies on the adopted $B_V$, and it should be reported as a vacuum-referenced energy. Turning it into a Fermi-referenced one requires the work function that was missing.
